# The Hiller-Sucher-Feinberg identity and Gaussian convergence of the hydrogen contact density

## The problem at the nucleus

The Fermi contact part of the hyperfine coupling and the one-electron Darwin correction both require expectation values of $\delta(\mathbf r_1)$ at a nucleus: the Darwin term the electron density there, the contact term the spin density, which for one electron has the same magnitude. At a point nucleus of charge $Z$ an s orbital behaves as $\psi(0)(1-Zr+\dots)$: the singularity $-Z/r$ must be cancelled by the kinetic energy, and $-\tfrac12\nabla^2(-Zr)=Z/r$. A finite sum of s Gaussians $e^{-\alpha r^2}$ has zero slope at $r=0$, so it lacks this cusp at the very point where the density is wanted, and the energy, which weights that region by $r^2\,dr$, does little to repair it. The Hiller-Sucher-Feinberg (HSF) identity replaces the delta function by an operator that samples all of space and has the same expectation value in an eigenstate.

Hartree atomic units are used. The Hamiltonian is $H=-\tfrac12\sum_i\nabla_i^2+V$, with $V$ a local sum of Coulomb and smooth terms. The distance $r=|\mathbf r_1|$ is measured from the point where the density is wanted, $\partial_r$ acts at fixed angles of electron 1 and fixed positions of the others, and $\mathbf L=-i\,\mathbf r_1\times\nabla_1$.

## The commutator

For $r>0$ the kinetic energy of electron 1 is

$$T=-\tfrac12\partial_r^2-\frac1r\partial_r+\frac{L^2}{2r^2}.$$

The operator $\partial_r$ commutes with $\partial_r^2$, with $L^2$ and with the kinetic energy of the other electrons. For a multiplying function $g$, $[\partial_r,g]=\partial_r g$. The derivatives of $-1/r$ and $1/2r^2$ are $+1/r^2$ and $-1/r^3$, so

$$[\partial_r,H]=\frac1{r^2}\partial_r-\frac{L^2}{r^3}+\frac{\partial V}{\partial r}.\tag{1}$$

The first term carries the contact density. The $1/r^2$ cancels the $r^2$ of the volume element, and $\mathrm{Re}\,\phi^*\partial_r\phi=\tfrac12\partial_r|\phi|^2$. For any continuous, decaying $\phi$, with the other coordinates integrated out,

$$\mathrm{Re}\Big\langle\frac1{r^2}\partial_r\Big\rangle=\tfrac12\int d\Omega\int_0^\infty\partial_r|\phi|^2\,dr=-\tfrac12\,4\pi\langle\delta(\mathbf r_1)\rangle=-2\pi\langle\delta(\mathbf r_1)\rangle.\tag{2}$$

Define

$$D[\phi]=\frac1{2\pi}\Big\langle\frac{\partial V}{\partial r}-\frac{L^2}{r^3}\Big\rangle,\qquad \Big\langle\frac{L^2}{r^3}\Big\rangle=\int\frac{|\mathbf L\phi|^2}{r^3}.$$

The second form uses the hermiticity of $\mathbf L$ on each sphere. If $\nabla\phi$ is bounded, $\mathbf L\phi=O(r)$, and the integrand times $r^2$ is $O(r)$, which converges. Equations (1) and (2) give, with a constant $E$ that drops out of the commutator,

$$\mathrm{Re}\langle\phi|[\partial_r,H-E]|\phi\rangle=2\pi\big(D[\phi]-\langle\delta\rangle_\phi\big).\tag{3}$$

## The identity for an eigenstate

Let $(H-E)\psi=0$ for a normalized bound state. The left side of (3) must be shown to vanish, and this needs care, because $\chi=\partial_r\psi$ is not smooth: for a component $\psi\sim z$ it equals $\cos\theta$ at the origin. Cut out spheres of radius $\epsilon$ around $r=0$ and around each other point where two particles meet. Outside them

$$\int\psi^*[\partial_r,H-E]\psi=\int\psi^*\partial_r\{(H-E)\psi\}-\int\psi^*(H-E)\chi .$$

The first integrand is zero pointwise. In the second, Green's theorem moves $H-E$ onto $\psi^*$, where it gives zero, and leaves surface integrals of $\tfrac12(\psi^*\partial_n\chi-\chi\,\partial_n\psi^*)$.

The regularity assumed is the Coulomb cusp structure: near a two-particle coalescence at distance $s$, $\psi=A+sB$ with $A$ and $B$ smooth. At the origin $s=r$, and along a ray $A+rB$ is a smooth function of $r$, so $\chi$, $\partial_r\psi$ and $\partial_r\chi=\partial_r^2\psi$ are bounded and the surface term is $O(\epsilon^2)$. At another coalescence $\chi$ is bounded and its gradient contains second derivatives of $s$, which are $O(1/\epsilon)$; the area $4\pi\epsilon^2$ makes the term $O(\epsilon)$. Where three particles meet, bounded first derivatives and second derivatives of order $1/\epsilon$ are assumed, and the excluded surface in six dimensions has area $O(\epsilon^5)$. All terms vanish as $\epsilon\to0$, and (3) becomes the HSF identity

$$\langle\delta(\mathbf r_1)\rangle=\frac1{2\pi}\Big\langle\frac{\partial V}{\partial r}-\frac{L^2}{r^3}\Big\rangle.\tag{4}$$

The mean outward derivative of the potential, reduced by the centrifugal force $L^2/r^3$, is balanced by the density at the centre.

The derivation shows what it relies on. For $V\sim r^{-\sigma}$ at the origin and $\psi(0)\ne0$, $\partial_r^2\psi\sim r^{-\sigma}$ and the surface term is $\epsilon^{2-\sigma}$, which vanishes for $\sigma<2$. A repulsive core with $\sigma\ge2$ forces $\psi(0)=0$; this estimate no longer applies, but (4) can still hold with both sides zero, as for the s state $\psi\propto r\,e^{-r/2}$ of $V=1/r^2-1/r$, where $\int_0^\infty r^2e^{-r}(1-2/r)\,dr=2-2=0$. For a nonlocal potential, such as Hartree-Fock exchange or a pseudopotential, $[\partial_r,V]$ is not the function $\partial V/\partial r$ and has to be kept as a commutator.

## Cases of the identity

For hydrogen 1s, $\psi=(Z^3/\pi)^{1/2}e^{-Zr}$, $\mathbf L\psi=0$ and $\partial_rV=Z/r^2$. Then $\langle r^{-2}\rangle=4Z^3\int e^{-2Zr}dr=2Z^2$ and $D=Z\cdot2Z^2/2\pi=Z^3/\pi=\psi(0)^2$. For $Z=1$ this is $0.318310\ \text{bohr}^{-3}=2.1481$ Å$^{-3}$. It is the value for the nonrelativistic Hamiltonian with a fixed point nucleus, which leaves out nuclear motion, nuclear size, relativity and radiative effects. For $l>0$ the density vanishes and (4) reads $Z\langle r^{-2}\rangle=l(l+1)\langle r^{-3}\rangle$. Both cases were tested by symbolic integration for the six hydrogenic states with $n\le3$ at $Z=2$, and the kinetic part of (1) was tested in Cartesian coordinates on a non-spherical function.

The origin need not be a nucleus. Put it a distance $d$ from the proton and let $s$ be the electron-proton distance, $s^2=r^2+d^2-2rd\cos\theta$. Then $\partial_rs=(r-d\cos\theta)/s=(r^2+s^2-d^2)/2rs$, $\partial_rV=s^{-2}\partial_rs$, and $|\mathbf L\psi|^2=|\partial_\theta\psi|^2=\psi^2(rd\sin\theta/s)^2$. Quadrature at $d=0.7$ bohr gives $(0.8036274-0.3104335)/2\pi=0.4931939/2\pi=0.0784943\ \text{bohr}^{-3}$, which agrees with $e^{-2d}/\pi$.

The electron repulsion is tested by Hooke's atom, $V=(r_1^2+r_2^2)/8+1/r_{12}$, with eigenfunction $(1+r_{12}/2)\,e^{-(r_1^2+r_2^2)/4}$. The same geometry gives $\partial_{r_1}r_{12}^{-1}=-(r_1^2+r_{12}^2-r_2^2)/2r_1r_{12}^3$. The trap term $\langle r_1/4\rangle$ is $0.4361281$, the repulsion term $-0.1348540$ and the angular term $0.0206694$, so $D=0.2806047/2\pi=0.0446596\ \text{bohr}^{-3}$, in agreement with the directly integrated $\langle\delta(\mathbf r_1)\rangle$.

## The defect for an approximate function

Let $R=(H-E)\phi$ with any real $E$, and let $\phi$ be smooth or have the cusp structure above with any coefficients, so that $R=O(1/r)$ at the origin. The left side of (3) is $\langle\phi|\partial_rR\rangle-\langle\phi|(H-E)\partial_r\phi\rangle$. Radial integration by parts in the first term gives

$$\int\phi^*(\partial_rR)\,r^2dr=\big[r^2\phi^*R\big]-\int\Big(\partial_r\phi^*+\frac2r\phi^*\Big)R\,r^2dr,$$

and the bracket is $O(\epsilon)$. Green's theorem turns the second term into $\langle R|\partial_r\phi\rangle$, with the same vanishing surfaces as before. Adding real parts,

$$2\pi\big(D[\phi]-\langle\delta\rangle_\phi\big)=-2\,\mathrm{Re}\Big\langle R\Big|\Big(\partial_r+\frac1r\Big)\phi\Big\rangle.\tag{5}$$

A change of $E$ adds a multiple of $\mathrm{Re}\int\phi^*(\partial_r+1/r)\phi\,r^2dr=\tfrac12\int\partial_r(r^2|\phi|^2)\,dr=0$, as it must. Equation (5) was tested for an s and a p trial function and for the optimized bases below. It gives the difference of the two estimates from $\phi$ alone, but it does not say which is closer to the eigenstate value.

For one Gaussian and $Z=1$, put $p=2\alpha$, so that $\langle r^k\rangle=\Gamma(\tfrac{3+k}2)\,p^{-k/2}/\Gamma(\tfrac32)$. The energy $\tfrac32\alpha-2(2\alpha/\pi)^{1/2}$ is least at $\alpha=8/9\pi=0.282942\ \text{bohr}^{-2}$, where it is $-0.424413\ E_h$. The direct value is $(p/\pi)^{3/2}=0.076448$ and, from $\langle r^{-2}\rangle=2p$, $D=p/\pi=0.180127\ \text{bohr}^{-3}$. Relative to $1/\pi$ the errors are $-76\%$ and $-43\%$.

## The error is first order, but bounded by the energy

From here on $\phi$ is a real, normalized s function for hydrogen, $\delta=\phi-\psi$, $E_0=-Z^2/2$, $\Delta E=\langle\phi|H|\phi\rangle-E_0$, and $D=Z\langle r^{-2}\rangle/2\pi$. Then

$$\Delta D=\frac Z{2\pi}\big(2\langle\psi|r^{-2}|\delta\rangle+\langle\delta|r^{-2}|\delta\rangle\big),\tag{6}$$

which has a linear term. For $Z=1$ and $\phi\propto e^{-\zeta r}$ with $\zeta=1+\varepsilon$, the direct value is $\zeta^3/\pi$, $D=\zeta^2/\pi$, and $\Delta E=\zeta^2/2-\zeta+\tfrac12=\varepsilon^2/2$. At $\zeta=1.01$ the relative errors are $0.03030$ and $0.02010$ while $\Delta E=5.0\times10^{-5}\,E_h$. For this error, spread over the whole orbital, both estimates are first order in $\varepsilon$; the ratio $3/2$ comes from $\zeta^3$ against $\zeta^2$ and is particular to this family of trial functions.

What distinguishes $D$ is that the energy error controls it. Four steps show this.

First, Hardy's inequality. Integrating by parts along each ray and using the Cauchy-Schwarz inequality,

$$\|\delta/r\|^2=\int d\Omega\int\delta^2dr=-2\int d\Omega\int\frac\delta r\,(\partial_r\delta)\,r^2dr\le2\,\|\delta/r\|\,\|\nabla\delta\|,$$

so $\|\delta/r\|\le2\|\nabla\delta\|$.

Second, choose the sign so that $c=\langle\psi|\phi\rangle\ge0$. Then $\|\delta\|^2=2(1-c)\le2(1-c^2)$. The part of $\phi$ orthogonal to $\psi$ has weight $1-c^2$ and lies at least $3Z^2/8$ above $E_0$, so $\|\delta\|^2\le16\,\Delta E/3Z^2$.

Third, $(H-E_0)\psi=0$ gives $\langle\delta|H-E_0|\delta\rangle=\Delta E$, that is $\langle\delta|H|\delta\rangle=\Delta E-\tfrac12Z^2\|\delta\|^2$.

Fourth, split $H=\tfrac12T+\tfrac12(T-2Z/r)$. The bracket is a hydrogenic Hamiltonian of charge $2Z$, bounded below by $-2Z^2$, so $\tfrac12\langle\delta|T|\delta\rangle\le\langle\delta|H|\delta\rangle+Z^2\|\delta\|^2=\Delta E+\tfrac12Z^2\|\delta\|^2\le\tfrac{11}3\Delta E$. Since $\langle\delta|T|\delta\rangle=\tfrac12\|\nabla\delta\|^2$,

$$\|\nabla\delta\|^2\le\tfrac{44}3\Delta E .$$

With $\|\psi/r\|=\sqrt2\,Z$, equation (6) gives

$$|\Delta D|\le\frac Z{2\pi}\big(4\sqrt2\,Z\|\nabla\delta\|+4\|\nabla\delta\|^2\big)=O(\Delta E^{1/2}).\tag{7}$$

The point value obeys no such bound. Take $Z=1$ and $\phi\propto\psi+\eta g$, $g=e^{-\alpha r^2}$, with $\eta$ fixed and $\alpha\to\infty$. The norm tends to 1, and $\Delta E\to\eta^2\langle g|T|g\rangle=\eta^2\tfrac32\alpha(\pi/2\alpha)^{3/2}\propto\alpha^{-1/2}$. From (6), with $\int_0^\infty g\,dr=\tfrac12(\pi/\alpha)^{1/2}$, the relative HSF error tends to $\pi\,[2\eta+\eta^2(\pi/2)^{1/2}]\,\alpha^{-1/2}$, while the relative direct error tends to $(1+\eta\sqrt\pi)^2-1$. For $\eta=0.1\ \text{bohr}^{-3/2}$ and $\alpha=10^6\ \text{bohr}^{-2}$ quadrature gives $\Delta E=2.95\times10^{-5}\,E_h$, an HSF error of $6.67\times10^{-4}$ and a direct error of $0.3859$, in line with these limits.

The construction can be reversed. A narrow negative spike added to the $\zeta=1.01$ function can restore the correct $\phi(0)$, while it changes $D$ by $O(\alpha^{-1/2})$, leaving the HSF error near $0.02$. So $D$ is not the better estimate for every trial function. The advantage appears when the error sits close to the nucleus.

## Scaling in an even-tempered basis

Set $Z=1$; for other $Z$, scaling $r\to Zr$ replaces $a$ below by $Za$ and multiplies $\Delta E$ by a further $Z^2$. The basis is $e^{-\alpha_kr^2}$ with exponents in ratio $\beta=e^h$, and $a=\alpha_{\max}^{-1/2}$ is the smallest length it resolves.

The cusp is built from Gaussians by

$$e^{-r}=\frac1{2\sqrt\pi}\int_{-\infty}^{\infty}\alpha^{-1/2}e^{-1/4\alpha}e^{-\alpha r^2}\,d\ln\alpha.\tag{8}$$

To prove it, put $\alpha=1/4t^2$, so that $\alpha^{-1/2}=2t$ and $|d\ln\alpha|=2\,dt/t$; the integral is $4J(r/2)$ with $J(b)=\int_0^\infty e^{-t^2-b^2/t^2}dt$. Differentiating, $J'=-2b\int t^{-2}e^{-t^2-b^2/t^2}dt$, and $t\to b/t$ turns this into $-2J$. With $J(0)=\sqrt\pi/2$, $4J(r/2)=2\sqrt\pi\,e^{-r}$.

The trapezoid rule of step $h$ turns (8) into a sum over an infinite even-tempered set. Its error, together with the cut at $\alpha_{\min}$, does not depend on $\alpha_{\max}$ and leaves a floor, measured below. The terms with $\alpha=\alpha_{\max}\beta^k$, $k\ge1$, are missing from the basis. In them $e^{-1/4\alpha}=1+O(a^2)$, so with $x=r/a$ the missing part of $\psi$ is $\psi(0)\,a\,u(x)$,

$$u(x)=\frac h{2\sqrt\pi}\sum_{k\ge1}\beta^{-k/2}e^{-\beta^kx^2}.$$

Every variational $\phi$ can then be written $\psi-\psi(0)\,a\,(u-w)$ with $w$ in the basis, and $w$ minimizes $\langle\delta|H-E_0|\delta\rangle/\langle\phi|\phi\rangle$. For $\delta=a\,F(r/a)$ the volume gives $a^3$ and the amplitude $a^2$, so the kinetic term is of order $a^3$, the Coulomb term $a^4$ and the $E_0$ term $a^5$. At leading order $w$ minimizes $\|\nabla(u-w)\|$ over the scale-free set $\{e^{-\beta^{-k}x^2}\}_{k\ge0}$:

$$\delta(r)\simeq-\psi(0)\,a\,f(r/a),\qquad f=(1-P)u,\tag{9}$$

with $P$ the projector in the gradient inner product, $\langle\nabla e^{-\alpha x^2},\nabla e^{-\gamma x^2}\rangle=\frac{6\alpha\gamma}{\alpha+\gamma}\big(\frac\pi{\alpha+\gamma}\big)^{3/2}$. This is a leading-order argument and not a proof: it assumes that $f$ decays fast enough at large $x$ for the neglected terms to be relatively small. Its powers and prefactors are tested below.

The three errors follow from (9). The direct relative error is $2\delta(0)/\psi(0)$. In (6) the linear term is $\tfrac1{2\pi}\,2\cdot4\pi\int\psi\,\delta\,dr\simeq-4\psi(0)^2a^2\int f\,dx$, one power of $a$ from the amplitude and one from $dr$; the quadratic term is of order $a^3$. The energy error is $\tfrac12\|\nabla\delta\|^2$ with $\psi(0)^2=1/\pi$. Thus

$$\text{direct: }-2f(0)\,a,\qquad \text{HSF: }-4a^2\!\int_0^\infty\! f\,dx,\qquad \Delta E=\frac{a^3}{\pi}\,\tfrac12\!\int|\nabla f|^2d^3x.\tag{10}$$

The weights $\delta(\mathbf r)$ and $r^{-2}$ differ by one inverse power of length, and that is the extra power of $a$.

The integral $\int f\,dx$ can be rewritten so that its finiteness is visible. Since $\nabla^2\ln x=x^{-2}$, $4\pi\int f\,dx=\int f\,\nabla^2\ln x\,d^3x=\langle\nabla f,\nabla(-\ln x)\rangle$, if the surface term at infinity vanishes. The Frullani integral $\int(e^{-\alpha A}-e^{-\alpha B})\,d\ln\alpha=\ln(B/A)$ with $A=x^2$, $B=1$ shows that $-\ln x$ has, up to a constant, the uniform Gaussian weight $\tfrac12$. After the trapezoid rule the retained Gaussians drop out, being orthogonal to $f$, and

$$4\pi\int f\,dx\simeq\langle\nabla f,\nabla u_0\rangle,\qquad u_0=\frac h2\sum_{k\ge1}e^{-\beta^kx^2}.$$

Each term has gradient norm proportional to $\beta^{-k/4}$, the sum converges, and the Cauchy-Schwarz inequality bounds the pairing. At $\beta=2$, with 60 retained and 60 tail functions, both sides are $0.62550$.

At fixed $\beta$ and above the floor, (10) makes the direct error scale as $\Delta E^{1/3}$ and the HSF error as $\Delta E^{2/3}$, faster than the bound (7) requires.

## Worked example: hydrogen

The scale-free model at $\beta=2$ has $f(0)=0.28484$, $\int f\,dx=0.04978$ and $\tfrac12\int|\nabla f|^2=0.05823$. The prefactors in (10) are $-2(0.28484)=-0.5697$, $-4(0.04978)=-0.1991$ and $0.05823/\pi=0.01854$. They were compared with variational calculations in 50-digit arithmetic using $\alpha_{\min}=2^{-7}$ and $\alpha_{\max}=2^m\ \text{bohr}^{-2}$. Density errors are relative to $1/\pi$; the full list is in the numerical output.

| $m$ | $\Delta E/E_h$ | direct | HSF |
|---|---|---|---|
| 8 | $4.460\times10^{-6}$ | $-3.553\times10^{-2}$ | $-8.185\times10^{-4}$ |
| 16 | $2.949\times10^{-9}$ | $-2.225\times10^{-3}$ | $-3.051\times10^{-6}$ |
| 24 | $1.846\times10^{-9}$ | $-1.391\times10^{-4}$ | $-8.656\times10^{-9}$ |
| 40 | $1.846\times10^{-9}$ | $-5.377\times10^{-7}$ | $+3.214\times10^{-9}$ |

At $m=8$, $a=0.0625$ bohr, and (10) predicts $-0.5697(0.0625)=-3.56\times10^{-2}$, $-0.1991(0.0625)^2=-7.78\times10^{-4}$ and $0.01854(0.0625)^3=4.53\times10^{-6}\,E_h$. These differ from the table by about $0.2\%$, $5\%$ and $1.5\%$ of the tabulated errors. From $m=8$ to $m=16$, $a$ falls by 16, the direct error by $16.0$ and the HSF error by $268$, against the asymptotic $256$.

The energy stalls at $1.846\times10^{-9}\,E_h$, and the HSF error levels off with a change of sign, since the tail term of (10) is negative and the floor is positive. The floor is taken from $m=40$; its two sources, spacing and lower cut, were not separated. At $m=24$ the HSF error above the floor is $-8.6560\times10^{-9}-3.2138\times10^{-9}=-1.18698\times10^{-8}$, and division by $a^2=2^{-24}$ gives $-0.1991$. The ratio of errors at $m=23$ and $24$, with floors removed for energy and HSF, gives powers $3.004$, $1.001$ and $2.002$ for energy, direct and HSF, and the prefactors are $0.01852$, $-0.5696$ and $-0.1991$. The tests required the powers within $0.02$ and the prefactors within $1\%$ of the model. Once the energy has stalled it no longer indicates the direct error, which falls by a further factor of about $260$ between $m=24$ and $m=40$.

When $\alpha_{\min}$ and $\beta$ are optimized for the energy at each size $n$, $\beta$ falls from $4.07$ at $n=4$ to $2.41$ at $n=12$, so the constants in (10) change along the sequence and the fixed-$\beta$ argument does not apply directly.

| $n$ | $\Delta E/E_h$ | direct | HSF |
|---|---|---|---|
| 4 | $1.248\times10^{-3}$ | $-0.1966$ | $-2.594\times10^{-2}$ |
| 6 | $1.595\times10^{-4}$ | $-0.0980$ | $-6.255\times10^{-3}$ |
| 8 | $2.571\times10^{-5}$ | $-0.0530$ | $-1.798\times10^{-3}$ |
| 12 | $1.061\times10^{-6}$ | $-0.0182$ | $-2.066\times10^{-4}$ |

From $n=6$ to $12$ the logarithms of the error ratios are $\ln30.28=3.410$ (HSF), $\ln5.391=1.685$ (direct) and $\ln150.3=5.013$ (energy). The HSF-to-direct slope is $3.410/1.685=2.02$, tested to lie between $1.6$ and $2.4$. The slopes against $\Delta E$ are $0.34$ and $0.68$; their closeness to $1/3$ and $2/3$ is an observation for this range of $n$. The ratio $|\text{HSF}|/(\text{direct})^2$ is $0.652$ at $n=6$ and $0.626$ at $n=12$, near the $\beta=2$ model value $0.1991/0.5697^2=0.613$.

For $n=12$ the direct density is $0.312527$ and the HSF density $0.318244\ \text{bohr}^{-3}$, or $2.1090$ and $2.1476$ Å$^{-3}$, against $2.1481$ Å$^{-3}$. The bound (7) uses $\tfrac{44}3(1.061\times10^{-6})=1.556\times10^{-5}$ for $\|\nabla\delta\|^2$, whose computed value is $1.816\times10^{-6}\ \text{bohr}^{-2}$. Dividing (7) by $1/\pi$, the relative HSF error is at most $\tfrac12\,[\,4(2\cdot1.556\times10^{-5})^{1/2}+4(1.556\times10^{-5})\,]=1.12\times10^{-2}$. That limit holds for any normalized real s function with this energy error and is about 54 times the actual error; for this basis it already lies below the actual direct error of $1.8\times10^{-2}$.

## Numbers as computed

```
H 1s contact density = 0.31830989 bohr^-3 = 2.148062 Angstrom^-3
off-centre d = 0.7 bohr: <dV/dr> = 0.8036274, <L^2/r^3> = 0.3104335 a.u.
  HSF 0.07849425, direct 0.07849425 bohr^-3
Hooke omega=1/2: trap 0.4361281, e-e -0.1348540, L^2/r^3 0.0206694 a.u.
  <delta(r1)>: HSF 0.04465963, direct 0.04465963 bohr^-3
scaled 1s zeta=1.01: dE 5.000e-05 Eh, rel direct 0.03030, rel HSF 0.02010
one Gaussian alpha=0.282942 bohr^-2: E -0.424413 Eh
  direct 0.076448, HSF 0.180127 bohr^-3
spike eta=0.1 bohr^-1.5, alpha=1e+02 bohr^-2: dE 2.65e-03 Eh, direct 0.3851, HSF 6.28e-02
spike eta=0.1 bohr^-1.5, alpha=1e+04 bohr^-2: dE 2.92e-04 Eh, direct 0.3859, HSF 6.64e-03
spike eta=0.1 bohr^-1.5, alpha=1e+06 bohr^-2: dE 2.95e-05 Eh, direct 0.3859, HSF 6.67e-04
model beta=2: f(0) 0.28484, int f 0.04978, (1/2)|grad f|^2 0.05823
  duality: 4 pi int f 0.62550, gradient pairing 0.62550
beta=2, alpha_min=2^-7 bohr^-2: m (alpha_max=2^m), n, a/bohr, dE/Eh, rel direct, rel HSF
  8 16 6.250e-02 4.4603e-06 -3.5532e-02 -8.1852e-04
  12 20 1.562e-02 7.2286e-08 -8.8953e-03 -4.9451e-05
  16 24 3.906e-03 2.9491e-09 -2.2248e-03 -3.0509e-06
  20 28 9.766e-04 1.8628e-09 -5.5625e-04 -1.8694e-07
  24 32 2.441e-04 1.8458e-09 -1.3906e-04 -8.6560e-09
  40 48 9.537e-07 1.8455e-09 -5.3774e-07 3.2138e-09
  energy (Eh): power of a 3.0038, prefactor 0.01852, model 0.01854
  direct: power of a 1.0007, prefactor -0.56958, model -0.56968
  HSF: power of a 2.0019, prefactor -0.19914, model -0.19910
optimized: n, alpha_min/bohr^-2, beta, alpha_max/bohr^-2, dE/Eh, rel direct, rel HSF
  4 0.1348 4.074 9.1 1.248e-03 -1.966e-01 -2.594e-02
  6 0.1042 3.258 38.2 1.595e-04 -9.796e-02 -6.255e-03
  8 0.0865 2.844 130.1 2.571e-05 -5.304e-02 -1.798e-03
  10 0.0748 2.589 390.8 4.888e-06 -3.038e-02 -5.826e-04
  12 0.0663 2.413 1073.0 1.061e-06 -1.817e-02 -2.066e-04
n, |grad delta|^2 /bohr^-2, bound on rel HSF error, direct and HSF density /bohr^-3
  4 2.292e-03 4.193e-01 0.255740 0.310054
  6 2.799e-04 1.415e-01 0.287129 0.316319
  8 4.419e-05 5.567e-02 0.301427 0.317737
  10 8.339e-06 2.409e-02 0.308638 0.318124
  12 1.816e-06 1.119e-02 0.312527 0.318244
d ln(HSF error)/d ln(direct error), n=6 to 12: 2.024
n=12: direct 2.10903, HSF 2.14762 Angstrom^-3
```
